SATURATED VOID VOLUME IN A CONFINED LINE

The goal is the volume V_sat at which a void at the cathode end of a metal line stops growing:

V_sat/A = σ_T L/B + |Z*| e ρ j L²/(2BΩ)

Two derivations follow, one from fluxes and one from energy. At each line marked PREDICT, cover the text below it and write down your answer before reading on.

1. THE LINE AND ITS CONVENTIONS

The setting is a narrow cobalt local interconnect of length L = 5 µm, treated as a model line. It has uniform cross-section A and runs from x = 0 to x = L. Electrons enter at the cathode end, x = 0, and leave at the anode end, x = L. The symbol j is the magnitude of the current density, so the conventional current points along −x.

Both ends are blocked: no metal atom enters or leaves through the contacts. A void sits at x = 0. A conducting path around it keeps j constant and uniform in the metal.

The stress σ is the hydrostatic stress, positive in tension. After cool-down, before current flows and before a void exists, it has the uniform value σ_T ≥ 0 at the operating temperature.

Confinement enters through an effective modulus B. If the number of atoms in a slice of the line rises by the small fraction ε, the stress there becomes

σ = σ_T − Bε.

The volume per atom is Ω. Strains are kept to first order, and the void is short compared with L, so integrals over the metal run from 0 to L.

The electron wind pushes each atom toward the anode with the force |Z*| e ρ j, where |Z*| is the magnitude of the effective charge number, e the elementary charge and ρ the resistivity. Dividing by Ω gives a force per volume:

g = |Z*| e ρ j/Ω.

The void surface carries no traction and its surface energy is left out, so metal at that surface is stress-free.

PREDICT: Which has the lower chemical potential, an atom in metal under tension or an atom in stress-free metal?

The atom under tension. Inserting an atom of volume Ω relaxes the tension, and the chemical potential is

μ = μ₀ − Ωσ.

Atoms therefore tend to leave the void surface for the stretched metal, even without current.

2. ROUTE ONE: ZERO FLUX AND A COUNT OF ATOMS

Step 1. Write the flux.

The force on an atom along +x is the wind force minus the gradient of μ:

force = |Z*| e ρ j + Ω dσ/dx = Ω(g + dσ/dx).

With diffusivity D > 0, temperature T and 1/Ω atoms per volume, the linear flux law gives

J = (1/Ω)(D/kT) Ω(g + dσ/dx) = (D/kT)(g + dσ/dx).

PREDICT: In the steady state, what is J in the middle of the line?

Zero. In a steady state no slice gains or loses atoms, so J has the same value at every x. At the blocked anode that value is 0.

Step 2. Find the stress.

Because D/kT is positive, J = 0 requires

dσ/dx = −g.

PREDICT: One constant of integration remains. Which end fixes it?

The cathode end, where the void surface imposes σ(0) = 0. Hence

σ(x) = −gx.

The initial tension is gone from the profile. At saturation the metal is in compression at every x > 0, and the compression at the anode has magnitude gL.

Step 3. Count the atoms.

PREDICT: The steady profile does not contain σ_T. Does the void volume contain it?

Yes, because the void volume depends on how many atoms the line has taken up since cool-down. The relation σ = σ_T − Bε gives the fractional gain in a slice:

ε(x) = (σ_T − σ(x))/B = (σ_T + gx)/B.

A slice of thickness dx holds A dx/Ω atoms, so it gains ε A dx/Ω atoms. Both ends are blocked, so these atoms came from the region that is now void. That region held V_sat/Ω atoms. Equating the two counts and multiplying by Ω/A gives

V_sat/A = ∫₀ᴸ (σ_T + gx)/B dx = σ_T L/B + gL²/(2B).

Inserting g yields

V_sat/A = σ_T L/B + |Z*| e ρ j L²/(2ΩB).

The first term is the metal needed to relax the initial tension to zero. The second is the metal packed into the line by the wind. Its factor 1/2 is the mean of a compression that rises linearly from 0 to gL.

3. ROUTE TWO: MINIMUM ENERGY WITHOUT A FLUX LAW

This route starts again from the conventions of section 1. It uses neither the flux law nor the profile found above.

Step 1. Choose a variable that conserves atoms.

Let u(x) be the volume of metal per area that has crossed the plane x toward the anode since cool-down.

PREDICT: What are u(L) and u(0)?

No metal crosses the blocked anode, so u(L) = 0. Everything that left the void region crossed the plane at its edge, so u(0) = V/A, where V is the void volume.

A slice between x and x + dx gains the volume u(x) − u(x + dx) per area. Its fractional gain is ε = −u′, where the prime denotes d/dx. The stress is therefore

σ = σ_T + Bu′.

Step 2. Write the energy.

Move a small amount of metal from the void surface into a unit volume of the line, raising its fractional content by dε. This transfers dε/Ω atoms, each with the energy change −Ωσ, so the energy per volume changes by −σ dε. Since dσ = −B dε, this change equals σ dσ/B. Measured from the stress-free state, the stored energy per volume is σ²/(2B).

PREDICT: How much work does the wind do in establishing u(x)?

Through a strip of thickness dx, u/Ω atoms per area have passed, and each received the work gΩ dx. The strip contributes gu dx. Subtracting this work from the stored energy gives the energy per area

W[u] = ∫₀ᴸ [σ²/(2B) − gu] dx, with σ = σ_T + Bu′.

Step 3. Vary the transferred metal.

Replace u by u + v, where v(L) = 0 because the anode stays blocked. The value v(0) is free, because an open void can grow or shrink. The stress changes by Bv′, and expanding the square gives

W[u + v] − W[u] = ∫₀ᴸ (σv′ − gv) dx + (B/2) ∫₀ᴸ (v′)² dx.

At a minimum the first integral must vanish for every allowed v. Otherwise a small multiple of v, with suitable sign, would lower W.

PREDICT: We want V/A = u(0), which needs the integral of σ over the line. Which choice of v turns the first integral into that integral?

Choose v = L − x. It vanishes at x = L and has v′ = −1. The condition becomes

−∫₀ᴸ σ dx − g ∫₀ᴸ (L − x) dx = 0,

so that

∫₀ᴸ σ dx = −gL²/2.

Step 4. Read off the void.

Since u(L) = 0 and u′ = (σ − σ_T)/B,

V_sat/A = u(0) = −∫₀ᴸ u′ dx = (1/B) ∫₀ᴸ (σ_T − σ) dx = σ_T L/B + gL²/(2B).

This is the same result, obtained from one test function.

Step 5. Show that the minimum exists.

The choice v = L − x gives a necessary condition. To complete the argument, take

u(x) = σ_T(L − x)/B + g(L² − x²)/(2B).

It satisfies u(L) = 0 and gives σ = σ_T + Bu′ = −gx.

PREDICT: What is the first integral in the variation for this u and an arbitrary allowed v?

It is

−g ∫₀ᴸ (xv′ + v) dx = −g [xv]₀ᴸ = 0,

because xv vanishes at both ends. What remains of the energy difference is (B/2)∫(v′)² dx. This is positive unless v′ = 0 everywhere, and then v(L) = 0 makes v itself zero. The stated u is therefore the unique minimum.

4. WHAT EACH ROUTE ASSUMES

Both routes share these premises:

• blocked ends, and an open void at the cathode;
• a traction-free void surface without surface energy;
• a linear relation between stress and atom content, with uniform B;
• uniform A, ρ, |Z*| and j;
• small strains and a void short compared with L.

Route one adds a linear flux law with positive diffusivity, and it assumes that a steady state has been reached. It does not need a uniform D: wherever D is positive, J = 0 gives the same stress gradient.

Route two adds no diffusivity and no flux law. It assumes that the wind's work can be written as a constant force times the distance moved, and that the line settles at the minimum of W.

PREDICT: If the flux law of route one is used before saturation, does W rise or fall?

It falls. The flux law gives the rate of transfer ∂u/∂t = ΩJ = M(σ′ + g), with M = DΩ/kT > 0. Varying W with this rate in place of v, then integrating by parts, yields

dW/dt = −∫₀ᴸ M(σ′ + g)² dx.

The boundary terms vanish because σ(0) = 0 and J(L) = 0. So W decreases until σ′ = −g throughout the line, which is the steady state of route one and the minimum of route two.

5. NUMBERS FOR THE MODEL LINE

All material parameters here are assumed, so the results belong to the model and are not measured properties of cobalt:

σ_T = 200 MPa
B = 100 GPa
|Z*| = 2
ρ = 2 × 10⁻⁷ Ω m
Ω = 0.011 nm³
j = 2 × 10¹⁰ A/m²

PREDICT: Compute the anode compression gL first. Is it larger than the initial tension?

It is larger: gL = 583 MPa. The two parts of the void length V_sat/A are

tension part: σ_T L/B = 10.0 nm
wind part: gL²/(2B) = 14.6 nm

and their sum is V_sat/A = 24.6 nm. This is less than one hundredth of L. The largest fractional gain in atoms, (σ_T + gL)/B at the anode, is 0.783 percent. Both values fit the small-strain and short-void premises.

6. WHEN IS A GROWING VOID HARMLESS?

Suppose the line fails when V/A exceeds a critical length δ_c set by the contact geometry and independent of L. A void that saturates at or below δ_c never causes failure in this model. The condition V_sat/A ≤ δ_c rearranges to

jL² ≤ 2(Bδ_c − σ_T L)Ω/(|Z*| e ρ).

PREDICT: Is this a fixed bound on jL²?

It is one if σ_T = 0, since L then drops out of the right side. With σ_T > 0 the permitted jL² decreases as L increases. At L = Bδ_c/σ_T it reaches zero, and a longer line exceeds δ_c without any current.

A limit on the anode compression behaves differently. That compression is gL, so such a limit bounds the product jL.

Take an assumed δ_c = 30 nm. The model line then meets the condition, and at its length the largest permitted current density is 2.75 × 10¹⁰ A/m². At the original j, setting V_sat/A = δ_c gives a quadratic equation for L, whose positive root is

L_max = [−σ_T + √(σ_T² + 2Bgδ_c)]/g = 5.66 µm.

The zero-current limit Bδ_c/σ_T is 15.0 µm.

PREDICT: Double the length and halve the current density, so that jL is unchanged. What happens to V_sat/A?

It doubles, to 49.1 nm. Writing V_sat/A = L(σ_T + gL/2)/B shows why: the bracket depends on j and L through jL, while the factor L in front has doubled. The new line violates the condition although its jL is the same.

PREDICT: Now double the original length and divide the original current density by 4, so that jL² is unchanged. Is the line safe?

The wind part stays at 14.6 nm, but the tension part doubles. The total is 34.6 nm, which exceeds δ_c. With initial tension present, neither jL nor jL² alone decides the matter. The full inequality does.

7. TWO CHECKS OF YOUR UNDERSTANDING

Problem 1. The initial stress is a non-uniform function s(x). What replaces σ_T?

Solution. The fractional gain becomes (s(x) − σ(x))/B, while the steady profile is still −gx. Integration replaces σ_T L by ∫₀ᴸ s(x) dx, so σ_T becomes the mean initial stress. Stress redistribution before the void opens leaves this mean unchanged, because blocked ends conserve the atoms. The time at which the void opens therefore does not enter V_sat.

Problem 2. The current is reversed while the void at x = 0 is open, and no void forms at the other end. Can the void persist?

Solution. The wind now pushes atoms toward the void, so g changes sign:

V_sat/A = σ_T L/B − gL²/(2B).

An open void requires a positive result, hence gL < 2σ_T, or

j < 2σ_T Ω/(|Z*| e ρ L).

For the model line this limit is 1.37 × 10¹⁰ A/m². The assumed j is larger, so no steady state with an open void exists after reversal. This closure condition bounds jL, because the tension part and the wind part share one factor L that cancels when they are compared.